# Shot Noise of a Multichannel Filament and Its Fano Factor, part 2

A voltage \(V\) across the narrow neck of a conducting filament drives a mean current \(I\). The question is what the current noise tells about the neck that the resistance does not. \(S\) is the one-sided noise density at zero frequency, and \(e>0\). The neck is assumed short enough to be crossed without inelastic scattering, its atoms stand still during the count, interactions enter through a mean potential, and each reservoir stays in equilibrium.

The \(T_n\) are the eigenvalues of \(t^\dagger t\), where \(t\) is the matrix of transmission amplitudes. They belong to eigenchannels, each fed by one combination of lead modes from either side. The Fano factor \(F\) is the zero-temperature value of \(S/(2eI)\). For \(T_n\) constant over the bias window,

\[
F=\frac{\sum_n T_n(1-T_n)}{\sum_n T_n}=\sum_n w_n(1-T_n),\qquad w_n=\frac{T_n}{\sum_m T_m},
\]

where \(w_n\) is the share of the mean current carried by eigenchannel \(n\).

At temperature \(\Theta\), with \(k\) the Boltzmann constant, \(x=eV/(2k\Theta)\) and \(G_0=2e^2/h\), which includes both spins, the current is \(I=G_0V\sum_nT_n\) and the conductance is \(G=G_0\sum_nT_n\). The noise, before its terms in \(2k\Theta\) are combined, is

\[
S=2G_0\sum_n\{2k\Theta\,T_n+T_n(1-T_n)(eV\coth x-2k\Theta)\}.
\]

As \(V\to0\) it becomes the thermal noise \(4k\Theta G\).

The computed results at the end also list two earlier checks. The counting test used a random unitary scatterer with three channels on each side. It showed that the probabilities \(P_m=(t^\dagger t)_{mm}\) of ordinary lead modes, put in place of the \(T_n\), give a wrong \(F\). The lattice test followed electrons in time through a junction of three parallel atomic chains, with the left side full and the right side empty at the start, and compared the growth of mean and variance, per spin, with the scattering formulas integrated over energy.

Q: So at finite temperature, \(S/(2eI)\) is not the Fano factor you derived. How would I extract \(F\)?

A: Subtract the noise measured without bias at the same temperature. From the line before the terms were combined,

\[
S(V)-S(0)=2G_0(eV\coth x-2k\Theta)\sum_nT_n(1-T_n).
\]

Division by \(2eI=2eG_0V\sum_nT_n\) gives

\[
\frac{S(V)-S(0)}{2eI}=F\left(\coth x-\frac1x\right).
\]

At large \(x\) the bracket approaches 1 as \(1-1/x\). At small \(x\) it is about \(x/3\), and the shot noise is hard to see on the thermal background.

Q: Give me a filament with definite channels, so that I can see the average at work.

A: Take a model neck in strongly reduced anatase TiO\(_2\), with the current along the crystal's c axis. The material enters through its anisotropic electron mass, roughly 0.4 electron masses across the filament and 4 along it. The other parameters are chosen round values. Near the neck the potential energy is

\[
-U_x\frac{x^2}{L^2}+U_t\left(\frac{y^2}{a^2}+\frac{z^2}{b^2}\right),
\]

with \(U_x=0.3\) eV, \(L=1\) nm, \(U_t=1\) eV, \(a=2.5\) nm and \(b=3\) nm. The Fermi energy \(E_F\) lies 0.42 eV above the potential at the centre.

The potential is a sum of one-dimensional terms, so the transverse modes do not mix and are themselves the eigenchannels. Across the neck there are two oscillators. From \(\tfrac12m\omega_y^2=U_t/a^2\) one gets \(\hbar\omega_y=(\hbar/a)\sqrt{2U_t/m}=0.2469\) eV for the transverse mass. Replacing \(a\) by \(b\) gives \(\hbar\omega_z=0.2469\times2.5/3=0.2058\) eV. Along the axis, with the heavy mass,

\[
\hbar\omega_x=0.2469\ \text{eV}\times\sqrt{\frac{0.3}{1}\,\frac{0.4}{4}}\times\frac{2.5}{1}=0.1069\ \text{eV}.
\]

The channel energies are \(E_n=\hbar\omega_y(n_y+\tfrac12)+\hbar\omega_z(n_z+\tfrac12)\). The lowest four are 0.2263, 0.4321, 0.4732 and 0.6378 eV.

Q: And the chance of passing the barrier along \(x\)?

A: Measure length in \(\sqrt{\hbar/(m\omega_x)}\) and let \(\varepsilon=(E-E_n)/(\hbar\omega_x)\). The wave equation is \(\psi''=-(\xi^2+2\varepsilon)\psi\). Far away, try \(\psi=\xi^\nu e^{i\xi^2/2}\). The leading terms of \(\psi''\) are \([-\xi^2+i(2\nu+1)]\psi\), so \(\nu=i\varepsilon-\tfrac12\). For \(\xi>0\) this is the transmitted wave, with amplitude \(c\).

Continue it to negative \(\xi\) along a large half-circle \(\xi=|\xi|e^{i\varphi}\) in the upper half-plane. In the first quarter-turn the wave is exponentially small and its large partner \(e^{-i\xi^2/2}\) is absent, so nothing can change its coefficient. In the second quarter-turn it is the large wave. A small partner may appear there, but the large coefficient stays as it was. At \(\varphi=\pi\) the factor \(\xi^\nu\) has become \(|\xi|^\nu e^{i\pi\nu}\), with \(|e^{i\pi\nu}|=e^{-\pi\varepsilon}\).

For negative \(\xi\), the wave \(e^{i\xi^2/2}\) runs to the left, so it is the reflected wave. The reflected flux is \(e^{-2\pi\varepsilon}|c|^2\), and the partner is the incident wave. By conservation of flux the incident flux is \((1+e^{-2\pi\varepsilon})|c|^2\), hence

\[
T_n=\frac{1}{1+e^{-2\pi(E-E_n)/(\hbar\omega_x)}} .
\]

Numerical solution of the wave equation at \(\varepsilon=-0.3\), 0 and 0.2 agreed with this to within 0.001.

Q: Now the numbers.

A: The width that governs the opening is \(\hbar\omega_x/(2\pi)=17.0\) meV. Channel 2 lies 12.1 meV above the Fermi energy, so \(T_2=1/(1+e^{12.1/17.0})\simeq0.33\).

| Channel | \(T_n\) | \(w_n\) | \(1-T_n\) |
|---|---|---|---|
| 1 | 1.000 | 0.729 | 0.00001 |
| 2 | 0.330 | 0.240 | 0.670 |
| 3 | 0.042 | 0.031 | 0.958 |
| 4 | 0.000003 | 0.000002 | 1.000 |

The weighted average is

\[
F\simeq0.2404\times0.6703+0.0306\times0.9580=0.190 .
\]

The first channel carries 73 % of the current and almost none of the shot noise. Channel 3 is nearly closed and has \(1-T_3\) near one, but its small share of the current limits its effect.

The transmissions add up to 1.372, so \(G=1.372\times77.48\ \mu\text{S}=106.3\ \mu\text{S}\), or 9.41 k\(\Omega\). A bias of 10 mV drives 1.063 \(\mu\)A. The zero-temperature noise is \(2eIF=6.49\times10^{-26}\) A\(^2\)/Hz, or 255 fA/\(\sqrt{\text{Hz}}\).

Q: At 4.2 K, would I read off 0.190?

A: No. Here \(x=13.8\). The total noise is \(8.48\times10^{-26}\) A\(^2\)/Hz, which divided by \(2eI\) gives 0.249. Without bias the noise is \(2.47\times10^{-26}\) A\(^2\)/Hz. The difference gives 0.1767, and division by \(\coth x-1/x=0.9276\) returns 0.190.

Q: You held the transmissions constant although 10 meV is comparable with your 17 meV. Is that safe?

A: For this symmetric bias window, yes. Integration with the full \(T_n(E)\) changes the current by +0.12 % and the total noise by −0.04 %, relative to the constant-\(T_n\) values. Linear variations of the transmissions with energy cancel between the upper and lower halves of the window. This depends on the bias dividing evenly about the neck. If the whole 10 mV raises one reservoir above \(E_F\), the current changes by +6 %, the noise by +10 %, and the extracted \(F\) is 0.205. If it lowers the other reservoir instead, the changes are −5 % and −11 %, and \(F\) is 0.170.

The endless parabola matters more. A barrier \(U_x/\cosh^2(x/L)\) has the same height and curvature at the top but levels off. With the transverse levels held fixed, it gives \(F=0.193\). Raising both masses by 10 %, at fixed geometry and Fermi energy, gives 0.198. Replacing the longitudinal mass by the transverse one gives 0.291: the opening width grows by \(\sqrt{10}\), and more of the current flows through partly open channels.

Q: Where does the energy \(IV\) go, if nothing is lost in the neck?

A: Into the electrodes, about half on each side, here 5.3 nW. Suppose each electrode has a rough resistance \(R=50\ \Omega\) and electrons alone carry the heat \(q\) away. The Wiedemann–Franz law, with \(\mathcal L=\pi^2k^2/(3e^2)\), relates heat flow to temperature drop across a piece of resistance \(dR\) by \(q\,dR=\mathcal L\,\Theta\,d\Theta\). Integration from the cold end at \(\Theta_0\) gives

\[
\Theta_{\rm hot}^2=\Theta_0^2+\frac{2qR}{\mathcal L}.
\]

For 4.2 K at the cold end this is 6.3 K. Cooling by phonons, left out here, would lower this value. The Joule heat produced inside the electrodes, also left out, would raise it by only about 0.01 K. If the biased noise comes from electrons at 6.3 K but the subtracted noise was taken at 4.2 K, the apparent excess ratio is 0.206 instead of 0.177, an error of 16 %.

The electrodes also act back on the current. A fluctuation \(\delta I\) lowers the voltage across the neck by \(2R\,\delta I\). If \(\delta I_s\) is the fluctuation at fixed voltage, then \(\delta I=\delta I_s-2RG\,\delta I\). The noise is multiplied by \((1+2RG)^{-2}=0.979\), with the electrodes' own noise left out.

Q: Resistive switches work because atoms move. You froze them.

A: That restricts the frequency. Moving vacancies make the resistance wander and add a noise that I take as \(AI^2/f\), where \(f\) is the frequency. It equals the shot noise at

\[
f_c=\frac{AI}{2eF}.
\]

For an assumed, rough \(A=10^{-6}\), this is 17 MHz, and it scales with \(A\) and with the current. The measurement must lie well above \(f_c\). It must also lie well below \(eV/h=2.4\) THz and, for the thermal part, well below \(k\Theta/h=(eV/h)/(2x)\), about 90 GHz. The bandwidth of the circuit may restrict the usable frequencies further.

Q: And scattering by lattice vibrations?

A: For a rough polar optical phonon energy of 40 meV, a bias of 10 mV supplies a quarter of what emission requires. Anatase also has softer optical modes, such as one near 144 cm\(^{-1}\), or 18 meV, for which the bias supplies a little over half. At 4.2 K there are practically no such phonons to absorb. For slower inelastic processes I assume a rough time of 1 ps. Motion away from the barrier top grows as \(e^{\omega_xt}\), so the passage lasts a few times \(1/\omega_x=6.2\) fs, roughly a few per cent of the assumed 1 ps.

Q: Most such devices are used at room temperature. What is left there?

A: Very little that can be read as shot noise at this bias. At 300 K the model's noise is \(2.02\times10^{-24}\) A\(^2\)/Hz, and switching on the bias raises it by 0.28 %. Part of even this small rise is thermal noise, altered because the transmissions depend on energy. Since \(k\Theta\) is now about 26 meV, larger than the opening width, the transmissions are not constant over the thermal window. The current rises to 1.21 \(\mu\)A as electrons reach energies where channels 2 and 3 are more open. The 40 meV mode has an average occupation of 0.27 and the 18 meV mode about 1, so coherent passage is also less secure.

Q: How close is this neck to a real TiO\(_2\) filament?

A: Its resistance is that of a neck with only a few conducting channels, but it is no portrait of a device. Suppose the band bottom in the filament body lies \(U_x\) below the potential at the neck centre, so that the Fermi energy is \(0.42+0.30=0.72\) eV above it. Continuing the parabolic band to this filling gives an electron density of \(2.2\times10^{21}\) cm\(^{-3}\), far above that of lightly doped anatase, and a single parabolic band is doubtful at such filling. Along the c axis the first channel would have a wave number of 7.2 nm\(^{-1}\) in the filament body, beyond the boundary of the Brillouin zone at \(2\pi/c=6.6\) nm\(^{-1}\) for a lattice period \(c=0.95\) nm. The barrier length \(L\) is also only about one such period, whereas an effective mass presumes a potential that varies slowly from cell to cell. The numbers therefore illustrate the formula and do not predict \(F\) for anatase. Filaments in TiO\(_2\) switches can also consist of reduced phases such as Ti\(_4\)O\(_7\), which has other bands and in bulk is not metallic at 4.2 K. The average field that the bias adds along the neck, 0.05 MV/cm, is low beside the roughly 1 MV/cm at which oxide films are in danger of breakdown. The model potential itself is much steeper, with slopes equivalent to 6 MV/cm at \(x=L\) and 8 MV/cm at \(y=a\). The smooth, separable potential is a further idealization. Vacancies scatter electrons elastically and mix the modes. The formula survives this, but its \(T_n\) change, and the shift of \(F\) cannot be given without the positions of the atoms.

Q: Then could I at least predict \(F\) from the measured conductance?

A: You can bound it. Write \(F=1-\sum T_n^2/\sum T_n\) and hold \(\sum T_n\) fixed. Moving transmission from a less open channel to a more open one raises \(\sum T_n^2\) and lowers \(F\). This can go on until at most one channel is partly open. For \(\sum T_n=1.372\) the minimum has one open channel and one with \(T=0.372\):

\[
F_{\min}=\frac{0.372\times0.628}{1.372}=0.170 .
\]

This bound assumes that both spins have the same \(T_n\). If the spins may differ, the same conductance can be carried by two open spin channels and one with \(T=0.743\), which gives \(F=0.070\). The model neck, at 0.190, lies a little above 0.170 because its current beyond the first channel is shared between two others. The same conductance spread over many weak channels would bring \(F\) close to 1. Within the stated conditions, a measured \(F\) can therefore distinguish filaments that have the same resistance, provided that their \(\sum T_n^2\) differ. The remaining digits are in the numerical output below.

## Computed results

```
Counting test: eigenvalues T = [0.9913 0.6471 0.0059]
Counting test: mode probabilities P = [0.7807 0.1311 0.7324]
Counting test: variance/mean = 0.14772
Counting test: F from eigenvalues = 0.14772
Counting test: wrong F from modes = 0.29261
Lattice: mean rate, evolution = 0.95410 (hopping/hbar)
Lattice: mean rate, scattering = 0.95419 (hopping/hbar)
Lattice: variance rate, evolution = 0.33924 (hopping/hbar)
Lattice: variance rate, scattering = 0.33933 (hopping/hbar)
Lattice: F evolution = 0.3556, scattering = 0.3556
Input masses: transverse 0.4, longitudinal 4.0 m_e (rough)
Input transverse: U_t = 1.0 eV, a = 2.5 nm, b = 3.0 nm
Input longitudinal: U_x = 0.3 eV, L = 1.0 nm
Input: E_F = 0.42 eV, V = 10 mV, temperature = 4.2 K
hbar omega_y = 0.2469 eV
hbar omega_z = 0.2058 eV
hbar omega_x = 0.1069 eV
Opening width hbar omega_x/(2 pi) = 17.02 meV
Channel 1: E = 0.2263 eV, T = 0.999989, weight = 0.729053, 1-T = 0.000011
Channel 2: E = 0.4321 eV, T = 0.329671, weight = 0.240350, 1-T = 0.670329
Channel 3: E = 0.4732 eV, T = 0.041964, weight = 0.030594, 1-T = 0.958036
Channel 4: E = 0.6378 eV, T = 0.000003, weight = 0.000002, 1-T = 0.999997
Sum T = 1.37163, sum T(1-T) = 0.26121
G0 = 77.481 uS, conductance = 106.27 uS
Resistance = 9.410 kohm, current = 1.0627 uA
Fano factor F = 0.1904
Zero-temperature shot noise 2eIF = 6.4851e-26 A^2/Hz
Its square root = 254.7 fA/sqrt(Hz)
Noise at 4.2 K: bias on 8.4807e-26, bias off 2.4650e-26 A^2/Hz
x = eV/2kT = 13.815, coth x - 1/x = 0.9276
Total noise/(2eI) = 0.2490
Excess noise/(2eI) = 0.1767
T(E) in full: current +0.123 %, noise -0.041 %
F with sech^2 barrier tail = 0.1928
F with masses 10 % larger = 0.1982
F if longitudinal mass = transverse mass: 0.2908
300 K: current 1.2145 uA, noise 2.0171e-24 A^2/Hz
300 K: bias-off noise 2.0114e-24 A^2/Hz, excess 0.281 %
Electrode resistance per side = 50 ohm (rough)
Heat per side = 5.314 nW, hot-end bound = 6.28 K
Apparent excess Fano factor with hot electrodes = 0.2056
Series resistance multiplies noise by 0.9791
1/f strength = 1e-06 (rough), corner = 17.42 MHz
Quantum frequency limit eV/h = 2.418 THz
Optical phonon = 40 meV (rough), eV/phonon energy = 0.250
Phonon occupation at 300 K = 0.270
Neck time 1/omega_x = 6.16 fs, over rough 1 ps inelastic time = 0.0062
Mean field V/(2L) = 0.050 MV/cm
Electron density of filament body = 2.22e+21 cm^-3
```
